# The low-field quadratic limit of weak-localization magnetoconductance in two dimensions: verification in Python

```python
# Result under test: weak-localization magnetoconductance of a 2D diffusive
# conductor without spin-orbit scattering,
#   dsigma(B) = G0*F(x),  F(x) = digamma(1/2+x) - ln(x),  x = Bphi/B,
# which at low field becomes G0/24*(B/Bphi)^2, with the strict bound
#   0 < 1/(24 x^2) - F(x) < 7/(960 x^4).
# G0 = e^2/(2 pi^2 hbar), Bphi = hbar/(4 e Lphi^2), Lphi^2 = D*tau_phi,
# D = diffusion constant, tau_phi = dephasing time, tau = elastic time,
# Be = hbar/(4 e D tau).  SI units inside, engineering units in the output.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigvalsh
from scipy.optimize import brentq

mp.mp.dps = 30


def F(x):
    x = mp.mpf(x)
    return float(mp.digamma(x + mp.mpf(1) / 2) - mp.log(x))


# --- Landau-level sum against zero-field integral, same cutoff -------------
cells = 1000000
n = np.arange(cells)
for x in (0.3, 1.0, 4.0):
    direct = np.log((cells + x) / x) - np.sum(1.0 / (n + 0.5 + x))
    assert direct > 0
    assert abs(direct - F(x)) < 1e-9
    if x == 1.0:
        sum_at_one = direct

# --- Laplace integral and its partial-fraction kernel ----------------------
def kernel(t):
    return 1 / t - 1 / (2 * mp.sinh(t / 2))


for x in (0.5, 2.0, 10.0):
    laplace = mp.quad(lambda t: mp.exp(-x * t) * kernel(t),
                      [mp.mpf('1e-12'), 1, 5, 20, 100, 400])
    assert abs(float(laplace) - F(x)) < 1e-10
for t in (0.5, 3.0, 12.0):
    fractions = mp.nsum(lambda k: 2 * t * (-1) ** (int(k) + 1)
                        / (t**2 + 4 * mp.pi**2 * k**2), [1, mp.inf],
                        method='alternating')
    assert abs(fractions - kernel(mp.mpf(t))) < 1e-10

# --- symbolic low-field series ---------------------------------------------
ts = sp.symbols('t', positive=True)
sinh_ratio = sum((ts / 2)**(2 * k) / sp.factorial(2 * k + 1) for k in range(5))
g_series = sp.expand(sp.series(1 / sinh_ratio, ts, 0, 8).removeO())
c2 = -g_series.coeff(ts, 2) * sp.factorial(1)
c4 = -g_series.coeff(ts, 4) * sp.factorial(3)
c6 = -g_series.coeff(ts, 6) * sp.factorial(5)
assert c2 == sp.Rational(1, 24) and c4 == -sp.Rational(7, 960)
x = 20.0
three_terms = float(c2) / x**2 + float(c4) / x**4 + float(c6) / x**6
assert abs(three_terms - F(x)) < 1e-12
limit_coefficient = F(1000.0) * 1000.0**2
assert abs(limit_coefficient - 1 / 24) < 1e-7

# --- strict bound over the whole field range -------------------------------
for x in np.logspace(-2, 2.5, 60):
    gap = 1 / (24 * x**2) - F(x)
    assert 0 < gap < 7 / (960 * x**4)

# --- elastic term kept: 1/Bphi^2 -> 1/Bphi^2 - 1/Be^2 ----------------------
xp, xe = 5.0, 10.0
pair_sum = np.sum(1 / (n + 0.5 + xp) - 1 / (n + 0.5 + xe))
tail = np.log((cells + xe) / (cells + xp))
full = np.log(xe / xp) - pair_sum - tail
assert abs(full - (1 / xp**2 - 1 / xe**2) / 24) < 7 / (960 * xp**4)

# --- mean-square area of closed random walks, in units (D s)^2 -------------
steps = 400
u = np.arange(1, steps) / steps
cov = 2 * (np.minimum.outer(u, u) - np.outer(u, u))
shoelace = 0.5 * (np.eye(steps - 1, k=1) - np.eye(steps - 1, k=-1))
area2 = np.trace(shoelace @ cov @ shoelace.T @ cov)
assert abs(area2 * 3 - 1) < 0.01      # polygons miss a part of order 1/steps


# --- lattice Cooperon with Peierls phases ----------------------------------
def lattice_F(q, x):
    """4 pi [C(0)-C(B)] on a square lattice, 1/q pair flux quantum per cell."""
    b = 2 * np.pi / q
    mass2 = 2 * b * x                 # (lattice spacing / Lphi)^2
    site = np.arange(q)
    h = np.diag(4 + mass2 - 2 * np.cos(b * site))
    h -= np.eye(q, k=1) + np.eye(q, k=-1)
    h[0, -1] -= 1
    h[-1, 0] -= 1
    with_field = np.mean(1 / eigvalsh(h))
    band = 2 - 2 * np.cos(b * site)
    no_field = np.mean(1 / (band[:, None] + band[None, :] + mass2))
    return 4 * np.pi * (no_field - with_field)


coarse, fine = lattice_F(600, 2.0), lattice_F(1200, 2.0)
lattice_limit = 2 * fine - coarse     # removes the error linear in 1/q
assert abs(lattice_limit / F(2.0) - 1) < 0.01

# --- worked example: silicon inversion layer, rough typical values ---------
e, hbar, kB = sc.e, sc.hbar, sc.k
density, mobility, mass_ratio = 4e16, 0.2, 0.19
valleys, temperature, tau_phi = 2, 2.0, 30e-12
mass = mass_ratio * sc.m_e
kF = np.sqrt(4 * np.pi * density / (2 * valleys))
vF = hbar * kF / mass
tau = mobility * mass / e
D = vF**2 * tau / 2
Lphi = np.sqrt(D * tau_phi)
Bphi = hbar / (4 * e * Lphi**2)
Be = hbar / (4 * e * D * tau)
G0 = e**2 / (2 * np.pi**2 * hbar)
sigma0 = density * e * mobility
R0 = 1 / sigma0
curvature = e**4 * Lphi**4 / (3 * np.pi**2 * hbar**3)
B = 0.2e-3


def loop_integrand(v):                # v = loop duration / tau_phi
    y = 2 * e * D * B * v * tau_phi / hbar
    return np.exp(-v) * (1 - y / np.sinh(y)) / (4 * np.pi * D * v)


loops = quad(loop_integrand, 1e-6, 60, epsabs=0, epsrel=1e-9, limit=200)[0]
ds_loops = 2 * e**2 * D / (np.pi * hbar) * loops
ds_exact = G0 * F(Bphi / B)
ds_quad = curvature * B**2
assert abs(ds_loops / ds_exact - 1) < 1e-6
assert 0 < 1 - ds_loops / ds_quad < 7 / 40 * (B / Bphi)**2
one_percent = brentq(lambda r: 1 - 24 * F(1 / r) / r**2 - 0.01, 0.05, 1)
assert one_percent > np.sqrt(0.01 * 40 / 7)

# --- sizes of neglected effects --------------------------------------------
EF = hbar**2 * kF**2 / (2 * mass)
classical = sigma0 * mobility**2 / curvature
muB = sc.physical_constants['Bohr magneton'][0]
zeeman = 24 * (2 * muB * Bphi / (kB * temperature))**2
rashba = 1e-14 * e                    # rough Rashba constant, J m
spin_rate = (2 * rashba * kF / hbar)**2 * tau / 2
maki = np.pi**2 / (6 * np.log(EF / (kB * temperature))**2)
wl_share = G0 * np.log(tau_phi / tau) / sigma0
g_inv = e**2 * R0 / (2 * np.pi * hbar)
nyquist = hbar / (kB * temperature * g_inv * np.log(1 / (2 * g_inv)))
assert max(classical, zeeman, spin_rate * tau_phi, (Bphi / Be)**2) < 0.01
assert 0.2 < tau_phi / nyquist < 5

print("series coefficients of x^-2, x^-4, x^-6:", c2, c4, c6)
print(f"x^2 F(x) at x=1000: {limit_coefficient:.8f}; 1/24 = {1/24:.8f}")
print(f"F(1): Landau sum {sum_at_one:.8f}, digamma {F(1.0):.8f}")
print(f"loop area <A^2>/(D s)^2, {steps} steps: {area2:.5f}")
print(f"lattice F(2), q=600: {coarse:.6f}; q=1200: {fine:.6f}")
print(f"lattice F(2) extrapolated: {lattice_limit:.6f}")
print(f"digamma F(2): {F(2.0):.6f}; quadratic law: {1/96:.6f}")
print(f"elastic term kept, x=5 and 10: sum {full:.6f}, "
      f"law {(1/xp**2 - 1/xe**2)/24:.6f}")
print("B/Bphi | F | quadratic | excess of quadratic % | fitted Lphi/Lphi")
for r in (0.1, 0.2, 0.5, 1.0, 2.0):
    f, qd = F(1 / r), r**2 / 24
    print(f"{r:.1f} | {f:.6f} | {qd:.6f} | {100*(qd/f-1):.2f} | "
          f"{(f/qd)**0.25:.4f}")
print(f"F falls 1% below quadratic at B/Bphi = {one_percent:.4f}")
print(f"input density: {density*1e-4:.1e} cm^-2")
print(f"input mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"input mass ratio: {mass_ratio}; valleys: {valleys}")
print(f"input temperature: {temperature} K")
print(f"input dephasing time: {tau_phi*1e12:.0f} ps")
print(f"Nyquist estimate of dephasing time: {nyquist*1e12:.0f} ps")
print(f"elastic time: {tau*1e12:.3f} ps")
print(f"mean free path: {vF*tau*1e9:.1f} nm; kF*l: {kF*vF*tau:.1f}")
print(f"diffusion constant: {D*1e4:.1f} cm2/s")
print(f"Lphi: {Lphi*1e9:.1f} nm")
print(f"Bphi: {Bphi*1e3:.4f} mT; Be: {Be*1e3:.1f} mT")
print(f"G0: {G0*1e6:.4f} uS")
print(f"sheet conductance: {sigma0*1e6:.1f} uS; resistance: {R0:.1f} ohm")
print(f"curvature K: {curvature*1e6*1e-6:.4f} uS/mT^2")
print(f"field of example: {B*1e3:.2f} mT; B/Bphi: {B/Bphi:.4f}")
print(f"dsigma quadratic: {ds_quad*1e9:.3f} nS")
print(f"dsigma digamma: {ds_exact*1e9:.3f} nS")
print(f"dsigma loop integral: {ds_loops*1e9:.3f} nS")
print(f"resistance change, using the Drude resistance without localization: {-R0**2*ds_exact*1e3:.3f} mohm")
print(f"1% limit of quadratic law: {one_percent*Bphi*1e3:.4f} mT")
print("neglected effects, relative to the quadratic term unless a ratio is named:")
print(f"  classical magnetoconductance: {classical:.1e}")
print(f"  elastic digamma term (Bphi/Be)^2: {(Bphi/Be)**2:.1e}")
print(f"  ratio tau/tau_phi (beyond-diffusion effect is several times larger): {tau/tau_phi:.1e}")
print(f"  Zeeman scale: {zeeman:.1e}")
print(f"  Rashba (rough 1e-14 eV m) rate ratio tau_phi/tau_s: {spin_rate*tau_phi:.1e}")
print(f"  Maki-Thompson, upper size: {maki:.3f}")
print(f"  zero-field localization / Drude, rough estimate for one valley channel: {wl_share:.3f}")
print(f"Fermi energy: {EF/e*1e3:.1f} meV; kT: {kB*temperature/e*1e3:.3f} meV")
print(f"dsigma if valleys do not mix: {valleys*ds_exact*1e9:.3f} nS")
print("checks complete")
```

It prints:

```
series coefficients of x^-2, x^-4, x^-6: 1/24 -7/960 31/8064
x^2 F(x) at x=1000: 0.04166666; 1/24 = 0.04166667
F(1): Landau sum 0.03648997, digamma 0.03648997
loop area <A^2>/(D s)^2, 400 steps: 0.33084
lattice F(2), q=600: 0.009847; q=1200: 0.009928
lattice F(2) extrapolated: 0.010009
digamma F(2): 0.010009; quadratic law: 0.010417
elastic term kept, x=5 and 10: sum 0.001239, law 0.001250
B/Bphi | F | quadratic | excess of quadratic % | fitted Lphi/Lphi
0.1 | 0.000416 | 0.000417 | 0.17 | 0.9996
0.2 | 0.001655 | 0.001667 | 0.69 | 0.9983
0.5 | 0.010009 | 0.010417 | 4.07 | 0.9901
1.0 | 0.036490 | 0.041667 | 14.19 | 0.9674
2.0 | 0.115932 | 0.166667 | 43.76 | 0.9132
F falls 1% below quadratic at B/Bphi = 0.2426
input density: 4.0e+12 cm^-2
input mobility: 2000 cm2/Vs
input mass ratio: 0.19; valleys: 2
input temperature: 2.0 K
input dephasing time: 30 ps
Nyquist estimate of dephasing time: 45 ps
elastic time: 0.216 ps
mean free path: 46.7 nm; kF*l: 16.5
diffusion constant: 50.4 cm2/s
Lphi: 388.8 nm
Bphi: 1.0884 mT; Be: 151.1 mT
G0: 12.3315 uS
sheet conductance: 1281.7 uS; resistance: 780.2 ohm
curvature K: 0.4338 uS/mT^2
field of example: 0.20 mT; B/Bphi: 0.1838
dsigma quadratic: 17.351 nS
dsigma digamma: 17.250 nS
dsigma loop integral: 17.250 nS
resistance change, using the Drude resistance without localization: -10.500 mohm
1% limit of quadratic law: 0.2641 mT
neglected effects, relative to the quadratic term unless a ratio is named:
  classical magnetoconductance: 1.2e-04
  elastic digamma term (Bphi/Be)^2: 5.2e-05
  ratio tau/tau_phi (beyond-diffusion effect is several times larger): 7.2e-03
  Zeeman scale: 1.3e-05
  Rashba (rough 1e-14 eV m) rate ratio tau_phi/tau_s: 3.8e-04
  Maki-Thompson, upper size: 0.066
  zero-field localization / Drude, rough estimate for one valley channel: 0.047
Fermi energy: 25.2 meV; kT: 0.172 meV
dsigma if valleys do not mix: 34.500 nS
checks complete
```
